# Bloch Drift Peak in a Miniband with Two Relaxation Times: verification in Python

```python
"""
Result under test: a miniband E(k) = (Delta/2)(1 - cos kd) with velocity
relaxation time tau_v and energy relaxation time tau_e has drift velocity
  v = (Delta d / 2 hbar) C0 w tau_v / (1 + w^2 tau_v tau_e),  w = e F d / hbar,
with its peak at w sqrt(tau_v tau_e) = 1 and peak value
  v_p = (Delta d / 4 hbar) C0 sqrt(tau_v / tau_e).
C0 = I1(u)/I0(u) is the thermal mean of cos kd, u = Delta/(2 kB T).
Elastic reversal of k at rate 1/(2 tau_el) gives 1/tau_v = 1/tau_e + 1/tau_el.
Internal units: eV, nm, ps; force in eV/nm; theta = k d.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize_scalar
from scipy.special import ive

HBAR = const.hbar / const.e * 1e12            # eV ps
KB = const.k / const.e                        # eV/K
CM_S = 1e5                                    # nm/ps -> cm/s
KV_CM = 1e4                                   # V/nm -> kV/cm
rng = np.random.default_rng(12345)

# ---------- kinetic equation on a grid of theta ----------
N = 101
theta = 2 * np.pi * np.arange(N) / N
harmonics = np.fft.fftfreq(N, 1 / N)
DERIV = np.real(np.fft.ifft(1j * harmonics[:, None]
                            * np.fft.fft(np.eye(N), axis=0), axis=0))
REVERSE = np.eye(N)[(-np.arange(N)) % N]


def grid_distribution(omega, tau_e, rate_el, energy_over_kt):
    """Steady distribution, normalised to unit mean over the zone."""
    thermal = np.exp(-(energy_over_kt - energy_over_kt.min()))
    thermal /= thermal.mean()
    operator = (omega * DERIV + np.eye(N) / tau_e
                + 0.5 * rate_el * (np.eye(N) - REVERSE))
    return np.linalg.solve(operator, thermal / tau_e), thermal


def thermal_cos(u):
    return ive(1, u) / ive(0, u)


def formula_sin(omega, tau_v, tau_e, u):
    return thermal_cos(u) * omega * tau_v / (1 + omega**2 * tau_v * tau_e)


def grid_sin(omega, tau_e, rate_el, u):
    f, _ = grid_distribution(omega, tau_e, rate_el, u * (1 - np.cos(theta)))
    return np.mean(f * np.sin(theta))


worst_curve = worst_position = worst_height = 0.0
for tau_e_t, rate_el_t, u_t in [(0.2, 20.0, 0.9), (1.0, 0.0, 2.0),
                                (0.5, 3.0, 4.0), (2.0, 10.0, 0.3)]:
    tau_v_t = 1 / (1 / tau_e_t + rate_el_t)
    centre = 1 / np.sqrt(tau_v_t * tau_e_t)
    for factor in (0.1, 0.7, 1.0, 3.0):
        w = factor * centre
        f, f0 = grid_distribution(w, tau_e_t, rate_el_t,
                                  u_t * (1 - np.cos(theta)))
        s = np.mean(f * np.sin(theta))
        expected = formula_sin(w, tau_v_t, tau_e_t, u_t)
        worst_curve = max(worst_curve, abs(s / expected - 1))
        # field power equals energy handed to the lattice
        heating = np.mean((f - f0) * (1 - np.cos(theta))) / tau_e_t
        assert abs(w * s - heating) < 1e-9 * (1 + abs(heating))
    peak = minimize_scalar(
        lambda lw: -grid_sin(np.exp(lw), tau_e_t, rate_el_t, u_t),
        bounds=(np.log(centre) - 2, np.log(centre) + 1.5),
        method="bounded", options={"xatol": 1e-7})
    worst_position = max(worst_position, abs(np.exp(peak.x) / centre - 1))
    height = 0.5 * thermal_cos(u_t) * np.sqrt(tau_v_t / tau_e_t)
    worst_height = max(worst_height, abs(-peak.fun / height - 1))
assert worst_curve < 1e-8
assert worst_position < 1e-4      # a flat maximum limits the position
assert worst_height < 1e-8

# ---------- example: miniband of a GaN/AlGaN superlattice ----------
well, barrier, height_eV, mass = 2.5, 1.5, 0.30, 0.20
tau_e, tau_el, temperature = 0.20, 0.05, 300.0
d = well + barrier
G = 2 * np.pi / d
H2M = const.hbar**2 / (2 * mass * const.m_e * const.e) * 1e18   # eV nm^2


def hamiltonians(k_values, orders):
    """Plane-wave matrices for the periodic square barrier."""
    difference = orders[:, None] - orders[None, :]
    potential = height_eV * barrier / d * np.sinc(difference * barrier / d)
    kinetic = H2M * (np.asarray(k_values)[:, None] + G * orders)**2
    return potential + kinetic[:, :, None] * np.eye(len(orders))


def wrapped(angle):
    return (angle + np.pi) % (2 * np.pi) - np.pi


k_grid = np.append(wrapped(theta), np.pi) / d
bands = np.linalg.eigvalsh(hamiltonians(k_grid, np.arange(-10, 11)))
lowest = bands[:, 0]
q = np.sqrt(lowest / H2M)
kappa = np.sqrt((height_eV - lowest) / H2M)
dispersion = (np.cos(q * well) * np.cosh(kappa * barrier)
              + (kappa**2 - q**2) / (2 * q * kappa)
              * np.sin(q * well) * np.sinh(kappa * barrier))
assert np.max(np.abs(dispersion - np.cos(k_grid * d))) < 5e-3  # finite basis

delta = lowest.max() - lowest.min()
gap = bands[:, 1].min() - lowest.max()
true_band = lowest[:N]
first = 2 * np.mean(true_band * np.cos(theta))
second = 2 * np.mean(true_band * np.cos(2 * theta))

# ---------- example: drift peak ----------
kt = KB * temperature
u = delta / (2 * kt)
c0 = thermal_cos(u)
quad_weight = np.exp(u * np.cos(theta))
assert abs(np.mean(quad_weight * np.cos(theta)) / np.mean(quad_weight)
           - c0) < 1e-10
tau_v = 1 / (1 / tau_e + 1 / tau_el)
tau_g = np.sqrt(tau_v * tau_e)
omega_p = 1 / tau_g
field_p = HBAR * omega_p / d
v_scale = delta * d / (2 * HBAR)
v_single = 0.5 * v_scale * c0
v_peak = v_single * np.sqrt(tau_v / tau_e)
mobility = delta * d**2 * c0 * tau_v / (2 * HBAR**2)
small = 1e-4 * omega_p
assert abs(v_scale * grid_sin(small, tau_e, 1 / tau_el, u)
           / (HBAR * small / d) / mobility - 1) < 1e-6
assert abs(v_peak / (mobility * field_p / 2) - 1) < 1e-10

# steepest negative slope, from the grid solution
x = np.linspace(1.2, 2.4, 241)
curve = np.array([v_scale * grid_sin(xi * omega_p, tau_e, 1 / tau_el, u)
                  for xi in x]) / v_peak
slope = np.gradient(curve, x)[1:-1]
assert abs(slope.min() + 0.25) < 1e-3
assert abs(x[1:-1][slope.argmin()] - np.sqrt(3)) < 0.02

# ---------- same kinetics with the true, non-cosine miniband ----------
true_slope = DERIV @ true_band


def true_velocity(omega):
    f, _ = grid_distribution(omega, tau_e, 1 / tau_el, true_band / kt)
    return np.mean(f * true_slope) * d / HBAR


true_peak = minimize_scalar(lambda w: -true_velocity(w),
                            bounds=(0.2 * omega_p, 4 * omega_p),
                            method="bounded")


# ---------- trajectory Monte Carlo ----------
def monte_carlo(omega, in_plane, particles=60000, burn=30, events=70):
    """Return mean sin(theta) and mean carrier energy in kT.
    in_plane False: elastic events reverse k.
    in_plane True: elastic events share energy with motion in the layers
    (constant matrix element, all states of equal total energy)."""
    rate_in = 1 / tau_e
    rate_elastic = 1 / tau_el if in_plane else 0.5 / tau_el
    total = rate_in + rate_elastic
    angle = rng.vonmises(0, u, particles)
    lateral = rng.exponential(1, particles)
    sin_time = time_sum = energy_sum = 0.0
    for event in range(burn + events):
        flight = rng.exponential(1 / total, particles)
        start = np.cos(angle)
        angle = wrapped(angle + omega * flight)
        end = np.cos(angle)
        energy = u * (1 - end) + lateral
        if event >= burn:
            sin_time += np.sum(start - end) / omega
            time_sum += flight.sum()
            energy_sum += energy.mean()
        inelastic = rng.random(particles) < rate_in / total
        if in_plane:
            trial = rng.uniform(-np.pi, np.pi, particles)
            rest = energy - u * (1 - np.cos(trial))
            allowed = rest >= 0
            angle = np.where(allowed, trial, angle)
            lateral = np.where(allowed, rest, lateral)
        else:
            angle = -angle
        count = inelastic.sum()
        angle[inelastic] = rng.vonmises(0, u, count)
        lateral[inelastic] = rng.exponential(1, count)
    return sin_time / time_sum, energy_sum / events


mc_sin, _ = monte_carlo(omega_p, False)
assert abs(mc_sin - v_peak / v_scale) < 0.0025   # statistical noise
multiples = (0.5, 1.0, 1.5, 2.5, 4.0)
lateral_velocity = []
for multiple in multiples:
    s3, e3 = monte_carlo(multiple * omega_p, True)
    supplied = u * multiple * omega_p * s3
    removed = (e3 - (u * (1 - c0) + 1)) / tau_e
    assert abs(supplied - removed) < 0.05        # statistical noise
    lateral_velocity.append(v_scale * s3)


# ---------- loss from the lowest miniband in one Bloch period ----------
def interband_loss(field, steps=8000):
    orders = np.arange(-7, 7)
    k_mid = G * (np.arange(steps) + 0.5) / steps
    energies, vectors = np.linalg.eigh(hamiltonians(k_mid, orders))
    dt = HBAR * G / field / steps
    phases = np.exp(-1j * energies * dt / HBAR)
    ends = np.linalg.eigh(hamiltonians([0.0, G], orders))[1][:, :, 0]
    state = ends[0].astype(complex)
    for vec, phase in zip(vectors, phases):
        state = vec @ (phase * (vec.T @ state))
    assert abs(np.vdot(state, state).real - 1) < 1e-8
    return 1 - abs(np.vdot(ends[1], state))**2


loss = interband_loss(field_p)
loss_high = interband_loss(20 * field_p)
assert loss < 1e-3 and loss_high > 10 * loss

# ---------- other neglected effects ----------
density_cm3, periods, permittivity = 1e16, 100, 10.0
density = density_cm3 * 1e-21                               # nm^-3
fugacity = density * d * 2 * np.pi * H2M / (kt * ive(0, u))
density_fermi = (kt / (2 * np.pi * H2M * d)
                 * np.mean(np.log1p(fugacity
                                    * np.exp(-u * (1 - np.cos(theta))))))
assert abs(density_fermi / density - 1) < 0.01
growth_rate = (const.e * density_cm3 * 1e6 * (v_peak * 1e3)
               / (4 * permittivity * const.epsilon_0 * field_p * 1e9))
growth_ps = 1e12 / growth_rate
transit_ps = periods * d / v_peak
hot = 450.0
c0_hot = thermal_cos(delta / (2 * KB * hot))
breakdown_kv_cm = 3000.0
phonon_mev = 92.0

print("TESTS")
print(f"largest relative error, v(F) formula vs grid: {worst_curve:.1e}")
print(f"largest relative error, peak position: {worst_position:.1e}")
print(f"largest relative error, peak height: {worst_height:.1e}")
print(f"Monte Carlo / formula velocity at peak: {mc_sin*v_scale/v_peak:.3f}")
print("INPUTS (rough typical values)")
print(f"well, barrier, period: {well}, {barrier}, {d} nm")
print(f"barrier height: {height_eV:.2f} eV; mass: {mass:.2f} m0")
print(f"tau_e, tau_el: {tau_e:.3f}, {tau_el:.3f} ps; T: {temperature:.0f} K")
print("MINIBAND")
print(f"miniband width Delta: {delta*1e3:.2f} meV")
print(f"gap to second miniband: {gap*1e3:.1f} meV")
print(f"second/first harmonic of the band: {second/first:.4f}")
print("DRIFT PEAK (cosine band of width Delta)")
print(f"kB T: {kt*1e3:.2f} meV; u: {u:.4f}; C0: {c0:.4f}")
print(f"tau_v: {tau_v:.4f} ps; geometric mean time: {tau_g:.5f} ps")
print(f"Bloch frequency at peak (angular): {omega_p:.3f} rad/ps")
print(f"Bloch energy at peak: {HBAR*omega_p*1e3:.3f} meV")
print(f"peak field: {field_p*KV_CM:.2f} kV/cm")
print(f"velocity scale Delta d/(2 hbar): {v_scale*CM_S:.3e} cm/s")
print(f"one-time peak velocity: {v_single*CM_S:.3e} cm/s")
print(f"reduction factor: {np.sqrt(tau_v/tau_e):.4f}")
print(f"peak velocity: {v_peak*CM_S:.3e} cm/s = {v_peak*1e3:.3e} m/s")
print(f"low-field mobility: {mobility*0.01:.1f} cm2/Vs")
print(f"mean energy: thermal {delta*500*(1-c0):.2f} meV, "
      f"at peak {delta*500*(1-c0/2):.2f} meV")
print("NEGLECTED EFFECTS")
print(f"true band: peak field {HBAR*true_peak.x/d*KV_CM:.2f} kV/cm, "
      f"velocity {-true_peak.fun*CM_S:.3e} cm/s")
print("elastic exchange with in-plane motion (Monte Carlo):")
for multiple, v3 in zip(multiples, lateral_velocity):
    simple = v_scale * formula_sin(multiple * omega_p, tau_v, tau_e, u)
    print(f"  F = {multiple*field_p*KV_CM:.1f} kV/cm: {v3*CM_S:.2e} cm/s, "
          f"two-time formula {simple*CM_S:.2e} cm/s")
print(f"outside lowest miniband after one period: {loss:.1e}")
print(f"same at 20 times the peak field: {loss_high:.1e}")
print(f"velocity relaxation rate as energy, hbar/tau_v: {HBAR/tau_v*1e3:.2f} meV")
print(f"optical phonon energy (rough input): {phonon_mev:.0f} meV")
print(f"density (input): {density_cm3:.0e} cm^-3; fugacity: {fugacity:.4f}")
print(f"peak velocity at {hot:.0f} K, same times: "
      f"{v_peak*c0_hot/c0*CM_S:.3e} cm/s")
print(f"breakdown (rough input {breakdown_kv_cm:.0f} kV/cm) / peak field: "
      f"{breakdown_kv_cm/(field_p*KV_CM):.0f}")
print(f"relative permittivity (rough input): {permittivity:.0f}")
print(f"fastest domain growth time, diffusion neglected: {growth_ps:.1f} ps")
print(f"transit time over {periods} periods: {transit_ps:.1f} ps")
print("success")
```

Output:

```
TESTS
largest relative error, v(F) formula vs grid: 7.7e-14
largest relative error, peak position: 5.2e-08
largest relative error, peak height: 3.0e-14
Monte Carlo / formula velocity at peak: 1.000
INPUTS (rough typical values)
well, barrier, period: 2.5, 1.5, 4.0 nm
barrier height: 0.30 eV; mass: 0.20 m0
tau_e, tau_el: 0.200, 0.050 ps; T: 300 K
MINIBAND
miniband width Delta: 55.72 meV
gap to second miniband: 162.1 meV
second/first harmonic of the band: -0.1080
DRIFT PEAK (cosine band of width Delta)
kB T: 25.85 meV; u: 1.0777; C0: 0.4732
tau_v: 0.0400 ps; geometric mean time: 0.08944 ps
Bloch frequency at peak (angular): 11.180 rad/ps
Bloch energy at peak: 7.359 meV
peak field: 18.40 kV/cm
velocity scale Delta d/(2 hbar): 1.693e+07 cm/s
one-time peak velocity: 4.006e+06 cm/s
reduction factor: 0.4472
peak velocity: 1.792e+06 cm/s = 1.792e+04 m/s
low-field mobility: 194.8 cm2/Vs
mean energy: thermal 14.68 meV, at peak 21.27 meV
NEGLECTED EFFECTS
true band: peak field 18.68 kV/cm, velocity 1.609e+06 cm/s
elastic exchange with in-plane motion (Monte Carlo):
  F = 9.2 kV/cm: 2.05e+06 cm/s, two-time formula 1.43e+06 cm/s
  F = 18.4 kV/cm: 2.81e+06 cm/s, two-time formula 1.79e+06 cm/s
  F = 27.6 kV/cm: 2.94e+06 cm/s, two-time formula 1.65e+06 cm/s
  F = 46.0 kV/cm: 2.61e+06 cm/s, two-time formula 1.24e+06 cm/s
  F = 73.6 kV/cm: 1.99e+06 cm/s, two-time formula 8.43e+05 cm/s
outside lowest miniband after one period: 6.8e-07
same at 20 times the peak field: 1.6e-01
velocity relaxation rate as energy, hbar/tau_v: 16.46 meV
optical phonon energy (rough input): 92 meV
density (input): 1e+16 cm^-3; fugacity: 0.0041
peak velocity at 450 K, same times: 1.279e+06 cm/s
breakdown (rough input 3000 kV/cm) / peak field: 163
relative permittivity (rough input): 10
fastest domain growth time, diffusion neglected: 22.7 ps
transit time over 100 periods: 22.3 ps
success
```
